\section*{The two-dimensional hydrogen atom and the response of a quantum-well exciton}

\subsection*{Spectrum and wavefunctions}

A particle of mass $\mu$ and charge $-e$, with $e>0$, moves in a plane around a charge $Ze>0$ at the origin. The surrounding medium is uniform, with permittivity $\varepsilon=\varepsilon_r\varepsilon_0$. In polar coordinates $(r,\varphi)$ the Hamiltonian is
\begin{equation}
H=T+V=-\frac{\hbar^2}{2\mu}\left(\frac{\partial^2}{\partial r^2}+\frac1r\frac{\partial}{\partial r}+\frac1{r^2}\frac{\partial^2}{\partial\varphi^2}\right)-\frac{Ze^2}{4\pi\varepsilon r}.
\label{eq:H}
\end{equation}
Wavefunctions are required to be bounded at the origin and are normalised over the plane. Spin is left out. The units of length and energy are
\begin{equation}
a=\frac{4\pi\varepsilon\hbar^2}{\mu e^2},\qquad
\mathrm{Ry}^*=\frac{\hbar^2}{2\mu a^2}=\frac{e^2}{8\pi\varepsilon a}.
\label{eq:units}
\end{equation}
The bound states carry a radial quantum number $n_r=0,1,2,\dots$ and an angular momentum $\hbar m$ with $m=0,\pm1,\pm2,\dots$ Their energies are
\begin{equation}
E_n=-\frac{Z^2\,\mathrm{Ry}^*}{\nu^2},\qquad \nu=n-\tfrac12,\qquad n=n_r+|m|+1,
\label{eq:E}
\end{equation}
and level $n$ holds $2n-1$ states. With $\rho=2Zr/(\nu a)$ and the associated Laguerre polynomials $L_k^{\alpha}$, normalised to $L_k^{\alpha}(0)=\binom{k+\alpha}{k}$, the wavefunctions are
\begin{equation}
\psi_{nm}=\frac{Z}{a}\sqrt{\frac{n_r!}{\pi\nu^3\,(n_r+2|m|)!}}\;\rho^{|m|}e^{-\rho/2}L_{n_r}^{2|m|}(\rho)\,e^{im\varphi}.
\label{eq:psi}
\end{equation}
States with $m=0$ are called $s$ states. For $Z=1$ the ground state is bound by $4\,\mathrm{Ry}^*$, and
\begin{equation}
\psi_{1s}=\sqrt{\frac8\pi}\,\frac{e^{-2r/a}}{a},\qquad
|\psi_{ns}(0)|^2=\frac{1}{\pi a^2\,(n-\frac12)^3}.
\label{eq:s}
\end{equation}
These statements are proved in the last section.

\subsection*{Question and answers}

An exciton in a CdTe quantum well is modelled as an electron and a hole with parabolic, isotropic bands, both confined to one plane. Their relative motion obeys \eqref{eq:H} with $Z=1$ and $1/\mu=1/m_e+1/m_h$. The masses are assumed parameters, $m_e=0.1\,m_0$ and $m_h=0.2\,m_0$, where $m_0$ is the free-electron mass. Well and barriers are both given $\varepsilon_r=10.2$, the compiled static dielectric constant of bulk CdTe at 300 K (Rakita 2019). All results below belong to this model.

The binding energy $E_b$ is measured from the $1s$ level up to the threshold, the lowest energy of the pair without attraction. The contact density is $P=|\psi_{1s}(0)|^2$. With $\mu=0.0667\,m_0$, equations \eqref{eq:units}, \eqref{eq:E} and \eqref{eq:s} give the reference values $a=8.10$ nm, $\mathrm{Ry}^*=8.72$ meV, $E_b=34.9$ meV and $P=0.0388$ nm$^{-2}$. The $1s$--$2s$ spacing is $\frac{32}{9}\mathrm{Ry}^*=31.0$ meV.

In which direction, and by how much, does $E_b$ move under each of the following changes, made one at a time?
\begin{enumerate}
\item The dielectric constant is replaced by the compiled high-frequency value of CdTe at 300 K, $7.2$ (Rakita 2019).
\item The hole mass is doubled.
\item The confinement is removed, so that the pair moves in three dimensions.
\item The well is given a width $L=1$ nm.
\item A magnetic field $B=1$ T is applied normal to the plane.
\end{enumerate}

The answers are values for the first three changes and bounds for the last two.
\begin{center}
\begin{tabular}{lll}
\hline
Change & $\Delta E_b$ (meV) & $\Delta E_b/E_b$ (\%)\\
\hline
1. Weaker screening & $+35.1$ & $+101$\\
2. Heavier hole & $+6.97$ & $+20$\\
3. No confinement & $-26.2$ & $-75$\\
4. Finite width & between $-5.75$ and $0$ & between $-16.5$ and $0$\\
5. Magnetic field & $+0.860$ to $+0.868$ & $+2.47$ to $+2.49$\\
\hline
\end{tabular}
\end{center}

\subsection*{Two rules for the reasoning}

For a bound state of \eqref{eq:H} the virial theorem gives $\langle T\rangle=-E$ and $\langle V\rangle=2E$. Since $T\propto1/\mu$ and $V\propto1/\varepsilon$, the Hellmann--Feynman theorem gives $\mu\,\partial E/\partial\mu=-\langle T\rangle$ and $\varepsilon\,\partial E/\partial\varepsilon=-\langle V\rangle$. Hence
\begin{equation}
\frac{\partial\ln E_b}{\partial\ln\varepsilon}=-2,\qquad
\frac{\partial\ln E_b}{\partial\ln\mu}=+1.
\label{eq:rule1}
\end{equation}
If a positive potential $\delta V(r)$ is added and the lowest $s$ level stays bound, that level rises by an amount $\Delta$ with
\begin{equation}
0<\Delta\le\langle\psi_{1s}|\delta V|\psi_{1s}\rangle.
\label{eq:rule2}
\end{equation}
The upper bound is the variational principle with $\psi_{1s}$ as trial function. The lower bound holds because, in the new state, the mean of $H$ is at least $E_1$ and the mean of $\delta V$ is positive.

\subsection*{1. Weaker screening}

\emph{Reasoning.} Dividing $\varepsilon$ by a factor $\kappa>1$ deepens the potential by $\kappa$ at each distance. It also shrinks the orbit by $\kappa$, because $a\propto\varepsilon$. The potential energy thus gains the factor twice, in agreement with \eqref{eq:rule1}. Here $\kappa=1.42$, so the binding energy should about double.

\emph{Calculation.} With primes marking the changed system, \eqref{eq:units}, \eqref{eq:E} and \eqref{eq:s} give
\begin{equation}
\frac{a'}{a}=\frac1\kappa,\qquad \frac{E_b'}{E_b}=\frac{P'}{P}=\kappa^2=2.01.
\end{equation}
The new values are $a'=5.72$ nm, $E_b'=70.0$ meV and $P'=0.0780$ nm$^{-2}$. Each level is multiplied by the same factor, so the degeneracies persist and the $1s$--$2s$ spacing grows to $62.2$ meV.

\subsection*{2. Heavier hole}

\emph{Reasoning.} A heavier hole lowers the kinetic cost of localisation, so the binding grows, by \eqref{eq:rule1} in proportion to $\mu$. The reduced mass responds with the exponent
\begin{equation}
\frac{\partial\ln\mu}{\partial\ln m_h}=\frac{m_e}{m_e+m_h},
\end{equation}
which is $0.333$ at the reference masses and falls as $m_h$ grows. Doubling $m_h$ therefore multiplies $E_b$ by less than 2 raised to this exponent, that is, by less than $1.26$.

\emph{Calculation.} Since $a\propto1/\mu$ and $\mathrm{Ry}^*\propto\mu$,
\begin{equation}
\frac{E_b'}{E_b}=\frac{\mu'}{\mu}=\frac{2(m_e+m_h)}{m_e+2m_h}=1.20,\qquad
\frac{P'}{P}=\left(\frac{\mu'}{\mu}\right)^2=1.44.
\end{equation}
This gives $a'=6.75$ nm and $E_b'=41.8$ meV. For $m_h\to\infty$ the reduced mass tends to $m_e$, and $E_b$ saturates at $52.3$ meV.

Changes 1 and 2 both strengthen the binding. They are told apart by the ratio
\begin{equation}
\frac{P}{E_b}=\frac{2}{\pi a^2\,\mathrm{Ry}^*}=\frac{4\mu}{\pi\hbar^2},
\end{equation}
which is unchanged by the screening and rises with the mass.

\subsection*{3. No confinement}

\emph{Reasoning.} Keep $\mu$ and $\varepsilon$, and take the trial function $e^{-r/b}$ in $D=2$ or $3$ dimensions. Its kinetic energy is $\hbar^2/(2\mu b^2)$ in both cases. The weight $r^{D-1}\,dr$ gives $\langle1/r\rangle=2/[(D-1)b]$, so the trial energy is
\begin{equation}
E(b)=\mathrm{Ry}^*\left[\frac{a^2}{b^2}-\frac{4}{D-1}\,\frac ab\right].
\end{equation}
At a given $b$ the third dimension halves the attraction. This acts like a doubling of $\varepsilon$, and by \eqref{eq:rule1} the binding should fall to one quarter.

\emph{Calculation.} The minimum lies at $b=(D-1)a/2$ and equals $-4\,\mathrm{Ry}^*/(D-1)^2$. For $D=2$ this reproduces \eqref{eq:s}. For $D=3$ it gives the hydrogen ground state $e^{-r/a}$, whose spectrum is $-\mathrm{Ry}^*/n^2$. Comparison with \eqref{eq:E} yields
\begin{equation}
\frac{E_n^{\mathrm{3D}}}{E_n}=\left(1-\frac1{2n}\right)^2,
\end{equation}
which is $1/4$ for $n=1$ and $9/16$ for $n=2$. The binding energy drops to $8.72$ meV and the $1s$--$2s$ spacing to $\frac34\mathrm{Ry}^*=6.54$ meV. The mean electron--hole distance $Db/2$ triples, from $a/2=4.05$ nm to $3a/2=12.1$ nm.

\subsection*{4. Finite width}

\emph{Reasoning.} An electron and a hole whose heights differ by $d$ are a distance $\sqrt{r^2+d^2}>r$ apart, so the attraction weakens and $E_b$ falls. The potential changes by an amount of order $e^2/(4\pi\varepsilon d)$ over an area of order $d^2$. For $d\ll a$ the pair is found in that area with a probability of order $Pd^2$. The loss should therefore be linear in the width, and of order $E_bL/a$.

\emph{Calculation.} Take infinite walls at $z=0$ and $z=L$, and hold each particle in the lowest well state $\sqrt{2/L}\,\sin(\pi z/L)$. The confinement energies then shift the level and the threshold equally and cancel in $E_b$. The scaled separation $\xi=|z_e-z_h|/L$ has on $0\le\xi\le1$ the distribution
\begin{equation}
w(\xi)=8\int_0^{1-\xi}\sin^2(\pi\zeta)\,\sin^2[\pi(\zeta+\xi)]\,d\zeta
=(1-\xi)(2+\cos2\pi\xi)+\frac{3}{2\pi}\sin2\pi\xi,
\end{equation}
with mean $\bar\xi=\frac13-\frac{5}{4\pi^2}=0.207$. Averaging the attraction over the heights adds to \eqref{eq:H} the positive potential
\begin{equation}
\delta V(r)=\frac{e^2}{4\pi\varepsilon}\int_0^1w(\xi)\left[\frac1r-\frac{1}{\sqrt{r^2+\xi^2L^2}}\right]d\xi.
\end{equation}
Insert $\psi_{1s}$, use $e^2/(4\pi\varepsilon)=2a\,\mathrm{Ry}^*$ and substitute $r=\xi Lt$. The first-order shift is
\begin{equation}
\langle\delta V\rangle_{1s}=32\,\mathrm{Ry}^*\,\frac La\int_0^1\xi\,w(\xi)\,G\!\left(\frac{\xi L}{a}\right)d\xi,
\label{eq:width}
\end{equation}
where
\begin{equation}
G(u)=\int_0^\infty e^{-4ut}\left(1-\frac{t}{\sqrt{1+t^2}}\right)dt=\int_0^1e^{-2u(1/y-y)}\,dy.
\end{equation}
The second form follows from $t=(1/y-y)/2$. It shows that $G(0)=1$ and that $G(u)<1$ for $u>0$. With \eqref{eq:rule2},
\begin{equation}
0<-\Delta E_b\le\langle\delta V\rangle_{1s}<8\bar\xi\,\frac La\,E_b.
\end{equation}
For $L/a=0.124$ the linear expression on the right is $7.12$ meV, and numerical integration of \eqref{eq:width} gives $5.75$ meV. The binding energy thus lies between $29.1$ and $34.9$ meV.

The same substitution applies to any $s$ state. To leading order as $L\to0$, the density is replaced by its value at the origin, and \eqref{eq:s} gives
\begin{equation}
\langle\delta V\rangle_{ns}\simeq\frac{e^2}{4\pi\varepsilon}\,2\pi\bar\xi L\,|\psi_{ns}(0)|^2=\frac{4\bar\xi L}{\nu^3a}\,\mathrm{Ry}^*.
\end{equation}
In this limit the first-order shift of the $2s$ level is $1/27$ of that of the $1s$ level.

\subsection*{5. Magnetic field}

\emph{Reasoning.} The field confines the relative motion with an energy proportional to $B^2r^2$. Each $s$ level therefore rises, and the wider $2s$ state rises more than the $1s$ state. The threshold rises too, by the zero-point energy of cyclotron motion, which is linear in $B$. At small $B$ the linear term exceeds the quadratic one, so $E_b$ should grow although the level itself moves up.

\emph{Calculation.} Take $\mathbf A(\mathbf r)=\frac12\mathbf B\times\mathbf r$, with $\mathbf B$ along $+z$, and pair states of zero pseudomomentum,
\begin{equation}
\Psi=\exp\left[\frac{ie}{2\hbar}\,\mathbf B\cdot(\mathbf r_e\times\mathbf r_h)\right]\psi(\mathbf r),\qquad \mathbf r=\mathbf r_e-\mathbf r_h.
\end{equation}
With $\mathbf p=-i\hbar\nabla_{\mathbf r}$, the kinetic momenta of electron and hole act on $\psi$ as $\mathbf p+e\mathbf A(\mathbf r)$ and $-\mathbf p+e\mathbf A(\mathbf r)$. Squaring them gives, for angular momentum $\hbar m$,
\begin{equation}
H_B=H+\frac{\hbar eB}{2}\left(\frac1{m_e}-\frac1{m_h}\right)m+\frac{e^2B^2r^2}{8\mu}.
\end{equation}
The middle term vanishes for $s$ states. In \eqref{eq:psi} the $1s$ state has $\langle\rho^2\rangle=6$ with $r=a\rho/4$. The $2s$ state, proportional to $(1-\rho)e^{-\rho/2}$, has $\langle\rho^2\rangle=26$ with $r=3a\rho/4$. Hence $\langle r^2\rangle=3a^2/8$ and $117a^2/8$, and the shifts to first order in the $B^2$ term are
\begin{equation}
\delta_{1s}=\frac{3e^2B^2a^2}{64\mu}=0.0081\ \mathrm{meV},\qquad
\delta_{2s}=39\,\delta_{1s}=0.316\ \mathrm{meV}.
\end{equation}
The threshold is the sum of the lowest Landau energies of the two particles, $\hbar eB/(2m_e)+\hbar eB/(2m_h)=\hbar eB/(2\mu)$. With \eqref{eq:rule2},
\begin{equation}
\frac{\hbar eB}{2\mu}-\delta_{1s}\le\Delta E_b<\frac{\hbar eB}{2\mu}.
\end{equation}
At $1$ T the binding energy grows by an amount between $0.860$ and $0.868$ meV.

\subsection*{Proof of the spectrum and the wavefunctions}

Write $\psi=R\,e^{im\varphi}$, where $m$ is an integer because $\psi$ is single-valued. For a negative energy put $E=-Z^2\mathrm{Ry}^*/\nu^2$, with $\nu>0$ still unknown, and $\rho=2Zr/(\nu a)$. The Schr\"odinger equation of \eqref{eq:H} becomes
\begin{equation}
\frac{d^2R}{d\rho^2}+\frac1\rho\frac{dR}{d\rho}+\left(\frac\nu\rho-\frac{m^2}{\rho^2}-\frac14\right)R=0.
\end{equation}
The substitution $R=\rho^{|m|}e^{-\rho/2}f(\rho)$ turns it into Kummer's equation,
\begin{equation}
\rho\,\frac{d^2f}{d\rho^2}+(2|m|+1-\rho)\,\frac{df}{d\rho}+\left(\nu-|m|-\tfrac12\right)f=0.
\end{equation}
One solution behaves at the origin as $\ln\rho$ for $m=0$ and as $\rho^{-2|m|}$ otherwise. It makes $R$ unbounded and is excluded. The regular solution is the confluent hypergeometric series ${}_1F_1(|m|+\frac12-\nu;\,2|m|+1;\,\rho)$. Unless the series terminates, it grows as $e^\rho$ times a power of $\rho$, and $R$ cannot be normalised. It terminates when $\nu-|m|-\frac12$ is a non-negative integer $n_r$, and it is then proportional to $L_{n_r}^{2|m|}(\rho)$. This proves \eqref{eq:E}. At fixed $n$, each $m$ from $-(n-1)$ to $n-1$ fixes one $n_r$, which gives $2n-1$ states.

The orthogonality and the three-term recurrence of the Laguerre polynomials give
\begin{equation}
\int_0^\infty\rho^{\alpha+1}e^{-\rho}\,[L_k^\alpha(\rho)]^2\,d\rho=(2k+\alpha+1)\,\frac{(k+\alpha)!}{k!}.
\end{equation}
For $k=n_r$ and $\alpha=2|m|$ the first factor is $2\nu$. The normalisation constant $N$ of $\rho^{|m|}e^{-\rho/2}L_{n_r}^{2|m|}(\rho)\,e^{im\varphi}$ therefore satisfies
\begin{equation}
2\pi N^2\left(\frac{\nu a}{2Z}\right)^2 2\nu\,\frac{(n_r+2|m|)!}{n_r!}=1,
\end{equation}
which proves \eqref{eq:psi}. For $m=0$ the factorials cancel and $L_{n_r}^0(0)=1$, so $|\psi_{ns}(0)|^2=Z^2/(\pi a^2\nu^3)$. For $Z=1$ the ground state has $\nu=\frac12$, $\rho=4r/a$ and $N^2=8/(\pi a^2)$, which completes the proof of \eqref{eq:s}.